# The additive constant in the three-omega formula for a heated strip: a program that tests the result

```python
# Result under test: a strip |x|<b on an adiabatic half-space, fed with uniform
# flux of amplitude P/l at angular frequency Omega = 2*omega, has mean temperature
#   T = P/(pi k l) * B,   B -> -ln(q b) + 3/2 - gamma   for |q| b -> 0,
# with q = sqrt(i Omega/D), k conductivity, D diffusivity, l strip length,
# gamma Euler's constant, and time factor exp(+i Omega t).
# B is called the bracket; it has no unit. SI units are used internally.
import numpy as np
import sympy as sp
from scipy.special import kv
from scipy.integrate import quad

gamma = np.euler_gamma
C_uniform = 1.5 - gamma
C_centre = 1 + np.log(2) - gamma
C_isothermal = 2*np.log(2) - gamma

# ---- quadrature grid in x = (wave number)*b, graded towards zero ----
x_max = 2000.0
edges = np.concatenate(([0.0], np.geomspace(1e-6, 1, 60),
                        np.linspace(1, x_max, 2000)[1:]))
gl_x, gl_w = np.polynomial.legendre.leggauss(20)
half = np.diff(edges)/2
X = ((edges[:-1] + edges[1:])[:, None]/2 + half[:, None]*gl_x).ravel()
W = (half[:, None]*gl_w).ravel()
sinc = np.sinc(X/np.pi)
F = sinc**2
tail = 1/(4*x_max**2)      # mean of sin^2 is 1/2 beyond the grid


def bracket(eps):
    """Exact bracket from the Fourier solution; eps = q*b."""
    return np.sum(W*F/np.sqrt(X**2 + eps**2)) + tail


def log_formula(eps):
    return -np.log(eps) + C_uniform


def next_term(eps):
    return eps**2/6*(19/12 - gamma - np.log(eps))


phase = np.exp(1j*np.pi/4)

# ---- the constant, its correction, and the averages behind them ----
assert abs(bracket(1e-3*phase) - log_formula(1e-3*phase)) < 1e-5
eps = 0.02*phase
residual = bracket(eps) - log_formula(eps)
assert abs(residual/next_term(eps) - 1) < 5e-3
u = sp.symbols('u', positive=True)
mean_log = sp.integrate((2 - u)/2*sp.log(u), (u, 0, 2))
assert abs(float(mean_log) - (np.log(2) - 1.5)) < 1e-12
centre = np.sum(W*sinc/np.sqrt(X**2 + (1e-3*phase)**2))
assert abs(centre + np.log(1e-3*phase) - C_centre) < 1e-5
z_small = 1e-4*phase
assert abs(kv(0, z_small) + np.log(z_small/2) + gamma) < 1e-6


# real-space average of K0 over pairs of points equals the Fourier integral
def pair_average(eps):
    def f(v):
        return (2 - v)/2*kv(0, eps*v)
    re = quad(lambda v: f(v).real, 0, 2, epsabs=1e-10)[0]
    im = quad(lambda v: f(v).imag, 0, 2, epsabs=1e-10)[0]
    return re + 1j*im


assert abs(pair_average(0.4*phase) - bracket(0.4*phase)) < 1e-6

# ---- example: rough typical values, gold-like line on sapphire-like chip ----
k, heat_cap = 35.0, 3.1e6            # W/m/K, J/m^3/K
D = k/heat_cap
b, l, d = 15e-6, 5e-3, 500e-6        # half-width, length, substrate thickness
P, R0, alpha = 20e-3, 60.0, 3e-3     # W, ohm, 1/K
h_m, k_m, c_m = 100e-9, 150.0, 2.5e6  # metal thickness, conductivity, heat cap.
R_int = 1e-8                         # interface resistance, m^2 K/W
h_surf = 10.0                        # surface loss, W/m^2/K
k_slope = 4e-3                       # relative loss of k per kelvin
aniso = 1.10                         # ratio of in-plane to normal conductivity
unit_T = P/(np.pi*k*l)
f0 = 100.0                           # current frequency, Hz
Omega = 4*np.pi*f0
q = np.sqrt(1j*Omega/D)
B0 = bracket(q*b)
T0 = unit_T*B0

# ---- line source built from instantaneous sources on the half-space ----
r_test = 40e-6
t_pulse = 1e-4
heat = quad(lambda r: np.pi*r*2/(4*np.pi*D*t_pulse)
            * np.exp(-r*r/(4*D*t_pulse)), 0, 1e-3, points=[5e-5, 2e-4])[0]
assert abs(heat - 1) < 1e-8          # each pulse deposits its full heat
s = np.linspace(-45, 10, 40001)
t = np.exp(s)*np.exp(-1j*np.pi/4)    # rotated time path, so that it converges
with np.errstate(under='ignore'):
    pulses = (P/l/heat_cap)*2/(4*np.pi*D)*np.exp(
        -1j*Omega*t - r_test**2/(4*D*t))
T_line = np.sum(pulses)*(s[1] - s[0])
assert abs(T_line/(unit_T*kv(0, q*r_test)) - 1) < 1e-6

# ---- heating at twice and voltage at three times the current frequency ----
I0 = np.sqrt(2*P/R0)
V0 = I0*R0
wt = 2*np.pi*np.arange(64)/64
current = I0*np.cos(wt)
power_h = np.fft.fft(current**2*R0)/64
assert abs(power_h[0].real - P) < 1e-12 and abs(2*power_h[2].real - P) < 1e-12
resistance = R0*(1 + alpha*(T0*np.exp(2j*wt)).real)
V3_fft = 2*abs(np.fft.fft(current*resistance)[3])/64
V3 = V0*alpha*abs(T0)/2
assert abs(V3_fft/V3 - 1) < 1e-9

# ---- heat spreading inside the metal: constant as a function of m ----
orders = np.arange(2, 82, 2)
sx, sw = np.polynomial.legendre.leggauss(200)
dT = np.array([np.polynomial.chebyshev.Chebyshev.basis(int(n)).deriv()(sx)
               for n in orders])
stiff = (dT*sw) @ dT.T
load = 1/(1.0 - orders**2)


def strip_constant(m):
    a = np.linalg.solve(np.diag(orders/2) + m*stiff, load)
    return C_isothermal + load @ a


def strip_constant_cells(m, n=400):
    """Independent solution with n cells of piecewise constant flux."""
    w = 2/n

    def G(v):
        a = np.maximum(np.abs(v), 1e-300)
        return v*v/2*np.log(a) - 0.75*v*v
    sep = w*np.subtract.outer(np.arange(n), np.arange(n))
    A = -(G(sep + w) - 2*G(sep) + G(sep - w))/w
    lap = np.diag(-2*np.ones(n)) + np.diag(np.ones(n-1), 1) \
        + np.diag(np.ones(n-1), -1)
    lap[0, 0] = lap[-1, -1] = -1
    g = np.linalg.solve(np.eye(n) - m*(lap/w**2) @ A, np.full(n, 0.5))
    return np.mean(A @ g) + np.log(2) - gamma


m_ex = k_m*h_m/(np.pi*k*b)
k_glass = 1.4
m_glass = k_m*h_m/(np.pi*k_glass*b)
assert abs(strip_constant(0) - C_uniform) < 1e-6
assert abs(strip_constant_cells(m_ex) - strip_constant(m_ex)) < 1e-3
# edge singularity of the flux limits the cell method to first order in width
assert abs(strip_constant_cells(m_glass) - strip_constant(m_glass)) < 3e-3
assert abs(strip_constant_cells(100.0) - C_isothermal) < 3e-3

# ---- other neglected effects, as shifts of the bracket ----
shift_width = B0 - log_formula(q*b)
shift_int = np.pi*k*R_int/(2*b)
shift_metal = strip_constant(m_ex) - C_uniform
shift_ends = -1/(q*l)
v_max = np.arcsinh(l/b)
v = v_max*(sx + 1)/2
finite_line = np.sum(sw*v_max/2*(1 - b*np.sinh(v)/l)*np.exp(-q*b*np.cosh(v)))
assert abs((finite_line - kv(0, q*b))/(shift_ends*np.exp(-q*b)) - 1) < 1e-4
root = np.sqrt(X**2 + (q*b)**2)
back = np.exp(-2*root*d/b)
shift_back = np.sum(W*F/root*(-2*back/(1 + back)))   # cold back face
assert abs(shift_back/(-2*kv(0, 2*q*d)) - 1) < 2e-2
kx, kz = k*np.sqrt(aniso), k/np.sqrt(aniso)
B_aniso = np.sum(W*F*k/np.sqrt(kz*(kx*X**2 + 1j*Omega*heat_cap*b*b))) + tail
shift_aniso = (B_aniso - B0).real
assert abs(shift_aniso - 0.5*np.log(kx/k)) < 1e-3
store = 1j*Omega*c_m*h_m*2*b/(np.pi*k)
shift_store = B0/(1 + store*B0) - B0
biot = h_surf*b/k
shift_surf = np.sum(W*F*(1/(root + biot) - 1/root))
B_dc = np.log(2*d/(np.pi*b)) + 1.5
assert abs(np.sum(W*F*np.tanh(X*d/b)/X) + tail - B_dc) < 1e-3
T_dc = unit_T*B_dc
k_si, k_ox, t_ox = 150.0, 1.4, 100e-9
shift_oxide = np.pi*k_si*t_ox/(k_ox*2*b)

# ---- recovery of k and D from exact in-phase temperatures ----
T1 = T0.real
T2 = unit_T*bracket(np.sqrt(2)*q*b).real
k_rec = P/(2*np.pi*l)*np.log(2)/(T1 - T2)
assert abs(k_rec/k - 1) < 0.03


def D_from(C):
    return b*b*Omega*np.exp(2*(T1/unit_T - C))


assert abs(D_from(C_uniform)/D - 1) < 0.02

# ---- output ----
print(f"3/2 - gamma (uniform flux, mean T): {C_uniform:.6f}")
print(f"1 + ln2 - gamma (centre T): {C_centre:.6f}")
print(f"2 ln2 - gamma (isothermal strip): {C_isothermal:.6f}")
print("Exact Re[B + ln(qb)] against |q|b:")
for e in (1.0, 0.3, 0.1, 0.01):
    print(f"  |q|b = {e:<5}: {(bracket(e*phase) + np.log(e*phase)).real:.6f}")
print(f"At |q|b = 0.02: |B - log formula| = {abs(residual):.3e},"
      f" next term {abs(next_term(eps)):.3e}")
print(f"Substrate: k = {k:.0f} W/m/K, heat capacity {heat_cap/1e6:.1f} J/cm3/K,"
      f" D = {D*1e4:.4f} cm2/s")
print(f"Line: half-width {b*1e6:.0f} um, length {l*1e3:.0f} mm,"
      f" substrate thickness {d*1e6:.0f} um")
print(f"Metal: {h_m*1e9:.0f} nm, {k_m:.0f} W/m/K, {c_m/1e6:.1f} J/cm3/K")
print(f"P = {P*1e3:.0f} mW, R0 = {R0:.0f} ohm, alpha = {alpha:.3f} 1/K")
print(f"I0 = {I0*1e3:.2f} mA, V0 = {V0:.3f} V, current density"
      f" {I0/(2*b*h_m)*1e-10:.2f} MA/cm2")
print(f"P/(pi k l) = {unit_T*1e3:.3f} mK")
print("f (Hz), 1/|q| (um), |q|b, exact B, log-formula B:")
for f in (100, 200, 400, 1000):
    qf = np.sqrt(4j*np.pi*f/D)
    Be, Bl = bracket(qf*b), log_formula(qf*b)
    print(f"  {f:5d} {1e6/abs(qf):7.2f} {abs(qf)*b:7.4f}"
          f"  {Be.real:.4f}{Be.imag:+.4f}i  {Bl.real:.4f}{Bl.imag:+.4f}i")
print(f"At 100 Hz: T = {T0.real*1e3:.2f} {T0.imag*1e3:+.2f}i mK,"
      f" |T| = {abs(T0)*1e3:.2f} mK")
print(f"Third-harmonic voltage amplitude: {V3*1e6:.1f} uV")
print(f"k from 100 and 200 Hz slope: {k_rec:.2f} W/m/K")
print(f"D from 100 Hz, known k, uniform constant: {D_from(C_uniform)*1e4:.4f} cm2/s")
print(f"  same with isothermal constant: {D_from(C_isothermal)*1e4:.4f} cm2/s")
print(f"  same with centre constant: {D_from(C_centre)*1e4:.4f} cm2/s")
print("Neglected effects at 100 Hz, shift of Re B (no unit):")
print(f"  finite width {shift_width.real:+.4f}")
print(f"  interface of {R_int:.0e} m2K/W {shift_int:+.4f},"
      f" D read high by {100*(np.exp(2*shift_int)-1):.1f} %")
print(f"  spreading in metal, m = {m_ex:.4f}: {shift_metal:+.4f}")
print(f"  line ends, leading term before averaging over the width: {shift_ends.real:+.4f}")
print(f"  cold back face, real part near a sign change, modulus about a hundred times larger: {shift_back.real:+.1e}")
print(f"  anisotropy kx/kz = {aniso:.2f}: {shift_aniso:+.4f}")
print(f"  heater heat capacity {shift_store.real:+.1e}"
      f" (modulus {abs(shift_store):.1e})")
print(f"  surface loss {h_surf:.0f} W/m2/K: {shift_surf.real:+.1e}")
print(f"Steady rise, cold back face: {T_dc*1e3:.1f} mK")
print(f"Change of k at {100*k_slope:.1f} %/K, steady plus oscillating rise:"
      f" {100*k_slope*(T_dc+abs(T0)):.3f} %")
print(f"Power feedback alpha*(steady + |T|): {100*alpha*(T_dc+abs(T0)):.3f} %")
print(f"Glass-like substrate, k = {k_glass} W/m/K: m = {m_glass:.3f},"
      f" constant {strip_constant(m_glass):.4f}")
print(f"Silicon-like, k = {k_si:.0f} W/m/K, {t_ox*1e9:.0f} nm oxide of"
      f" {k_ox} W/m/K: film adds {shift_oxide:.3f}")
print("PASS")
```

Printed output:

```
3/2 - gamma (uniform flux, mean T): 0.922784
1 + ln2 - gamma (centre T): 1.115932
2 ln2 - gamma (isothermal strip): 0.809079
Exact Re[B + ln(qb)] against |q|b:
  |q|b = 1.0  : 1.031481
  |q|b = 0.3  : 0.934228
  |q|b = 0.1  : 0.924087
  |q|b = 0.01 : 0.922797
At |q|b = 0.02: |B - log formula| = 3.320e-04, next term 3.320e-04
Substrate: k = 35 W/m/K, heat capacity 3.1 J/cm3/K, D = 0.1129 cm2/s
Line: half-width 15 um, length 5 mm, substrate thickness 500 um
Metal: 100 nm, 150 W/m/K, 2.5 J/cm3/K
P = 20 mW, R0 = 60 ohm, alpha = 0.003 1/K
I0 = 25.82 mA, V0 = 1.549 V, current density 0.86 MA/cm2
P/(pi k l) = 36.378 mK
f (Hz), 1/|q| (um), |q|b, exact B, log-formula B:
    100   94.79  0.1582  2.7696-0.7735i  2.7664-0.7854i
    200   67.02  0.2238  2.4262-0.7645i  2.4198-0.7854i
    400   47.39  0.3165  2.0859-0.7493i  2.0732-0.7854i
   1000   29.97  0.5004  1.6458-0.7137i  1.6151-0.7854i
At 100 Hz: T = 100.75 -28.14i mK, |T| = 104.61 mK
Third-harmonic voltage amplitude: 243.1 uV
k from 100 and 200 Hz slope: 35.33 W/m/K
D from 100 Hz, known k, uniform constant: 0.1136 cm2/s
  same with isothermal constant: 0.1427 cm2/s
  same with centre constant: 0.0772 cm2/s
Neglected effects at 100 Hz, shift of Re B (no unit):
  finite width +0.0032
  interface of 1e-08 m2K/W +0.0367, D read high by 7.6 %
  spreading in metal, m = 0.0091: -0.0116
  line ends, leading term before averaging over the width: -0.0134
  cold back face, real part near a sign change, modulus about a hundred times larger: -4.0e-06
  anisotropy kx/kz = 1.10: +0.0237
  heater heat capacity -3.7e-04 (modulus 7.1e-04)
  surface loss 10 W/m2/K: -2.6e-05
Steady rise, cold back face: 165.7 mK
Change of k at 0.4 %/K, steady plus oscillating rise: 0.108 %
Power feedback alpha*(steady + |T|): 0.081 %
Glass-like substrate, k = 1.4 W/m/K: m = 0.227, constant 0.8430
Silicon-like, k = 150 W/m/K, 100 nm oxide of 1.4 W/m/K: film adds 1.122
PASS
```
